# Mobile protons in a buried oxide: dilute equilibrium profile and centroid

## Premises and conventions

I treat a planar oxide of thickness $t$ between the silicon substrate at $x=0$ and the top silicon film at $x=t$. Everything depends on $x$ alone. My premises are:

1. The mobile ions are protons of charge $+q$, with $q>0$ the elementary charge. Their number per unit area, $N$, is fixed. Their volume density is $n(x)$, so $\int_0^t n\,dx=N$.
2. Both interfaces are blocking: no proton crosses them, and none is trapped or converted there or inside the oxide.
3. The temperature $T$ is uniform, and the protons obey drift and diffusion with constant mobility $\mu$ and diffusivity $D=\mu kT/q$ (the Einstein relation).
4. The permittivity $\varepsilon$ is uniform, and the oxide holds no other charge.
5. The potential drop $V_{ox}=\phi(0)-\phi(t)$ is held fixed. A positive $V_{ox}$ drives protons towards the top film.

I write $u=qV_{ox}/kT$ and $s=x/t$. First I leave out the field of the protons themselves. Then I bound the error this causes.

## Zero flux and the profile

The proton flux is

$$J=\mu nE-D\frac{dn}{dx}.$$

In the stationary state continuity gives $dJ/dx=0$, so $J$ is the same at every $x$. It vanishes at the blocking interfaces, hence everywhere. With the Einstein relation, $J=0$ becomes

$$\frac{1}{n}\frac{dn}{dx}=\frac{qE}{kT}.$$

Without space charge, Gauss's law makes $E$ uniform, and the fixed drop sets $E=V_{ox}/t$. The right-hand side is then $u/t$, and integration gives $n(x)=n(0)\,e^{ux/t}$.

The fixed proton number determines $n(0)$:

$$N=n(0)\int_0^t e^{ux/t}dx=n(0)\,t\,\frac{e^u-1}{u}.$$

Therefore

$$\boxed{\,n(x)=\frac{Nu}{t}\,\frac{e^{ux/t}}{e^u-1}\,}$$

At $u=0$ I take the limit, which is the uniform density $N/t$. For either sign of $u$ the density is positive, because $u$ and $e^u-1$ have the same sign.

## The centroid

The centroid is $\bar x=N^{-1}\int_0^t x\,n\,dx$. I define

$$Z(u)=\int_0^1e^{us}ds=\frac{e^u-1}{u}.$$

Differentiating under the integral brings down one factor $s$, so the scaled centroid $c_0=\bar x/t$ is

$$c_0=\frac{Z'}{Z}=\frac{d}{du}\left[\ln(e^u-1)-\ln u\right]$$

for $u>0$. This gives

$$\boxed{\,\frac{\bar x}{t}=\frac{1}{1-e^{-u}}-\frac1u\,}$$

For $u<0$ I reflect the oxide, $x\to t-x$. This requires $c_0(-u)=1-c_0(u)$, which the boxed formula satisfies.

To expose the Langevin function $L(z)=\coth z-1/z$, I use $1/(1-e^{-u})=\tfrac12[1+\coth(u/2)]$:

$$\frac{\bar x}{t}=\frac12+\frac12L\!\left(\frac u2\right).$$

A second derivative gives

$$\frac{dc_0}{du}=\frac{Z''}{Z}-\left(\frac{Z'}{Z}\right)^2=\langle s^2\rangle-\langle s\rangle^2>0,$$

where the averages are taken over the profile. The centroid thus moves steadily towards the top film as $u$ rises. At $u=0$ the variance of the uniform profile is $1/12$, so $c_0=\tfrac12+u/12$ to first order. For large positive $u$,

$$1-c_0=\frac1u-\frac{1}{e^u-1}\to\frac1u,$$

so the mean distance from the top film tends to $t/u$.

## When may the protons' own field be left out?

I now restore Gauss's law, $\varepsilon\,dE/dx=qn$, at the same $V_{ox}$. Let $p(s)=tn/N$, so that $\int_0^1p\,ds=1$. Let $m(s)=\int_0^sp\,ds'$ be the fraction of protons below $s$, and $c=\int_0^1sp\,ds$ the centroid of the full problem. With

$$\psi(s)=\frac{q[\phi(0)-\phi(st)]}{kT},\qquad \lambda=\frac{q^2Nt}{\varepsilon kT},$$

the equations become $\psi''=\lambda p$ and $p'=\psi'p$, with $\psi(0)=0$ and $\psi(1)=u$.

The first equation gives $\psi'=\psi'(0)+\lambda m$. Integration by parts gives $\int_0^1m\,ds=1-c$, so the condition on the total drop yields $\psi'(0)=u-\lambda(1-c)$. Hence

$$\psi'(s)=u+\lambda\left[m(s)-(1-c)\right].$$

I write $\psi=us-h$, where $h$ is the change of the exponent. Then $h(0)=h(1)=0$ and $h'=\lambda[(1-c)-m]$. Since $m$ never decreases, $h$ is concave, and with zeros at both ends it satisfies $h\ge0$.

For an upper bound I integrate $h'$ from each end. From the left, $m\ge0$ gives $h\le\lambda(1-c)s$. From the right, $m\le1$ gives $h\le\lambda c(1-s)$. I multiply the first inequality by $c$, the second by $1-c$, and add:

$$0\le h(s)\le\delta,\qquad \delta=\lambda c(1-c).$$

The full profile is $p=e^{us-h}/\int_0^1e^{us'-h}ds'$. Numerator and denominator each differ from their dilute values by a factor between $e^{-\delta}$ and 1. With $p_0$ the dilute profile,

$$e^{-\delta}\le\frac{p(s)}{p_0(s)}\le e^{\delta}.$$

It remains to bound $\delta$ by known quantities. Since $c(1-c)\le1/4$, I have $\delta\le\lambda/4$.

For $u>\lambda$ there is a second bound. The formula for $\psi'$ gives $\psi'\ge u-\lambda$, so $p'\ge(u-\lambda)p$. I multiply by $1-s$ and integrate. The left side is $1-p(0)\le1$, and the right side is $(u-\lambda)(1-c)$. Thus $1-c\le1/(u-\lambda)$. Reflection covers negative $u$, so

$$\delta\le\frac{\lambda}{|u|-\lambda}\qquad(|u|>\lambda).$$

The first bound makes $\delta$ small when $\lambda\ll1$, the second when $\lambda\ll|u|$. Under the stated premises the dilute profile therefore holds when

$$\boxed{\,\frac{q^2Nt}{\varepsilon kT}\ll\max(1,|u|)\,}$$

Averaging $1-s$ over the two profiles also shows that $1-c$ lies within the factors $e^{\pm\delta}$ of $1-c_0$.

## A closed solution to test the bound

The two equations combine to $\psi'''=\psi'\psi''$, which integrates to $\psi''=\tfrac12\psi'^2-2k^2$ when the constant is negative. A solution is

$$\psi'=2k\coth\left[k(1-s)+b\right],\qquad \lambda p=\frac{2k^2}{\sinh^2[k(1-s)+b]}.$$

For $u>0$ the total drop requires $e^{u/2}=\sinh(k+b)/\sinh b$, that is,

$$\coth b=\frac{e^{u/2}-\cosh k}{\sinh k}.$$

Normalisation requires $\psi'(1)-\psi'(0)=\lambda$. Eliminating $b$ with the identity $\coth b-\coth(k+b)=\sinh k/[\sinh b\,\sinh(k+b)]$ gives

$$\lambda=\frac{4k\left[\cosh(u/2)-\cosh k\right]}{\sinh k}.$$

The right side tends to $4[\cosh(u/2)-1]$ as $k\to0$ and vanishes at $k=u/2$. By continuity a root exists for every $\lambda$ between these values. Since $\psi'(1)=u+\lambda c$, the centroid is

$$c=\frac{2k\coth b-u}{\lambda}.$$

This solution is unique. For two solutions, let $w=\psi_1-\psi_2$, which vanishes at both ends. Then $\int_0^1w'^2ds=-\lambda\int_0^1w(p_1-p_2)ds$. Since $w$ equals $\ln(p_1/p_2)$ up to a constant, and $p_1-p_2$ integrates to zero, the right side cannot be positive. So $w'=0$, and the solutions coincide.

## What the top film senses

Let the field vanish deep in the top silicon film, and let the interface carry no charge. Gauss's law then gives the charge per unit area in the film as $\sigma=-\varepsilon E(t)$. From $\psi'(1)=u+\lambda c$,

$$\sigma=-\frac{\varepsilon V_{ox}}{t}-qNc.$$

If I hold the protons in place, the change of oxide drop that restores the proton-free $\sigma$ is $\Delta V=-qNct/\varepsilon$. In the dilute result $ct$ becomes $\bar x$, so

$$\Delta V=-\frac{qN\bar x}{\varepsilon}.$$

## Numerical illustration

I take a buried oxide with $t$ = 200 nm at $T$ = 400 K and $V_{ox}$ = 2 V. For the model I assume a relative permittivity of 4 and a proton density $N$ = 10¹⁰ cm$^{-2}$.

| Quantity | Value |
|---|---|
| $u$ | 58.0 |
| $\lambda$ | 2.62 |
| $\bar x$, dilute | 196.6 nm |
| $t-\bar x$, dilute | 3.45 nm |
| $n(t)$, dilute | 2.90 × 10¹⁶ cm$^{-3}$ |
| $\Delta V$, dilute | −0.0889 V |

Here $\lambda$ exceeds 1 but lies well below $u$, so the second bound applies. It gives $\delta\le$ 0.0474, and the dilute density is correct within a factor of 1.05 at every $x$.

The closed solution with the protons' own field has its root at $k$ = 28.99 and puts the centroid 3.41 nm from the top film. The dilute formula gives 3.45 nm, and the difference lies within the derived bound. For this model oxide the protons thus sit against the top film, and their centroid follows from $u$ and $t$ to that accuracy.